# Does a saturated atomic-layer-deposition cycle deposit a full monolayer?

## Question

I grow alumina by atomic layer deposition from trimethylaluminium, Al(CH₃)₃, and water at about 300 °C. Beyond a certain length of the metal pulse, the thickness gained per cycle no longer changes. I take this to mean that the surface is full, so that each cycle adds one complete monolayer. A monolayer of alumina is about 0.3 nm thick, so 100 cycles should give about 30 nm. Is this reasoning sound? If the layer is incomplete, why does a longer pulse not fill the gaps?

## Answer

The reasoning fails at the word "full". The plateau shows that the surface accepts no more precursor under the conditions of the pulse. It doesn't show that the metal atoms already taken up are as dense as in one layer of the finished film. Those are two different areal densities, and they have to be found separately.

### What a monolayer would require

Let \(n\) be the number of metal atoms per volume of film, and \(a\) the number of metal atoms added per area in one cycle. The mean thickness per cycle is

\[
g=\frac{a}{n}.
\]

An amorphous film has no crystal planes to count, so "monolayer" needs a convention. I give each metal atom, together with its share of oxygen, a cube of volume \(1/n\). The layer thickness \(h\) and the metal density \(N_m\) of one layer are then

\[
h=n^{-1/3},\qquad N_m=nh=n^{2/3}.
\]

The fraction of a monolayer per cycle is

\[
f=\frac{g}{h}=\frac{a}{nh}=\frac{a}{N_m}.
\]

For alumina of density \(\rho=3.0\) g/cm³, a rough typical value for such films, \(n=2\rho N_A/M\), where \(M\) is the molar mass of Al₂O₃ and the 2 counts its aluminium atoms. This gives \(n=35.44\) nm⁻³, hence \(h=0.304\) nm and \(N_m=10.79\) nm⁻². Your 0.3 nm is a fair monolayer thickness. What remains is whether \(a\) can reach 10.79 nm⁻².

### Why the plateau cannot tell you

Suppose the surface can take up \(a_{\rm sat}\) metal atoms per area, whatever sets that number. Let \(J\) be the number of precursor molecules striking unit area per time, and \(\beta\) the probability that a molecule sticks on the fresh surface. In the simplest (Langmuir) description, the sticking probability falls in proportion to the unused capacity:

\[
\frac{da}{dt}=\beta J\left(1-\frac{a}{a_{\rm sat}}\right).
\]

Put \(y=1-a/a_{\rm sat}\). Then \(dy/dt=-(1/a_{\rm sat})\,da/dt=-(\beta J/a_{\rm sat})\,y\), with \(y=1\) at the start, so that

\[
a(t)=a_{\rm sat}\left[1-e^{-\beta Jt/a_{\rm sat}}\right].
\]

The ratio \(a/a_{\rm sat}\) tends to 1 for every value of \(a_{\rm sat}\). A "coverage of one" in this law means that the capacity is used up. It would mean one film monolayer only if \(a_{\rm sat}=N_m\), and nothing in the law says so.

### What sets the capacity

Write the precursor as \(ML_z\), a metal atom with \(z\) ligands; for trimethylaluminium \(z=3\). It binds by exchanging ligands with surface OH groups:

\[
\text{surface–OH}+ML_z\;\rightarrow\;\text{surface–O–}ML_{z-1}+HL .
\]

One molecule may react with several OH groups, losing one ligand to each. The by-product \(HL\), here methane, leaves. The remaining ligands stay on the surface and take up room.

Let \(s\) be the density of reactive OH groups before the pulse, \(r\) the density of ligands exchanged, and \(L\) the largest ligand density that fits on the surface. Three conditions hold:

- Each exchange uses one OH group, so \(r\le s\).
- Each bound molecule has exchanged at least one ligand, so \(a\le r\).
- The molecules brought \(za\) ligands and lost \(r\), so \(za-r\le L\).

The first two give \(a\le s\). The third gives \(za\le L+r\le L+s\). Both limits apply, so

\[
\boxed{\,a\le a_{\max}=\min\!\left[s,\ \frac{L+s}{z}\right]\,}
\]

The limits are equal when \(zs=L+s\), that is, at \(s=L/(z-1)\). Below this OH density the number of sites is the tighter limit, and above it the crowding of ligands is.

Some limiting cases show what the formula says. For few sites, \(a_{\max}=s\), however small the ligands are. In the crowded regime an extra OH group adds only \(1/z\) of a metal atom, because what it does is remove one ligand from the surface. If no ligand could remain (\(L=0\)), every molecule would have to lose all \(z\) ligands, and \(a_{\max}=s/z\). If \(z=1\), the only ligand leaves on binding and \(a_{\max}=s\).

This is a bound from counting. A real surface may stop below it, for example because some OH groups are out of reach or the ligands are packed badly.

### How many ligands fit

Treat the ligands as equal hard discs of diameter \(d\) lying in one plane. Their greatest density follows from a short argument.

Start from any arrangement and add discs until no more fit; this can only raise the density. Join the disc centres into Delaunay triangles, those whose circumscribed circles contain no other centre. Each circumradius \(R\) must be less than \(d\), since otherwise another disc could be placed at the centre of that circle. Each side is at least \(d\), because discs do not overlap.

A side opposite an angle \(A\) has length \(2R\sin A\). From \(2R\sin A\ge d\) and \(R<d\) it follows that \(\sin A>1/2\), so every angle exceeds 30°. The largest angle \(C\) is therefore below \(180°-30°-30°=120°\), and it is at least 60° because the three angles sum to 180°. Hence \(\sin C\ge\sqrt3/2\). The two sides enclosing \(C\) are at least \(d\), so

\[
\text{triangle area}\ \ge\ \frac12\,d^2\,\frac{\sqrt3}{2}=\frac{\sqrt3}{4}\,d^2 .
\]

The angles around each centre sum to 360° and those in each triangle to 180°, so on a large surface there are two triangles per disc. Each disc thus needs an area of at least \(\sqrt3\,d^2/2\). The hexagonal arrangement, made of equilateral triangles of side \(d\), reaches this value, and therefore

\[
L=\frac{2}{\sqrt3\,d^2}.
\]

### Numbers for your process

I take a methyl diameter \(d=0.40\) nm and an OH density \(s=6\) nm⁻², both rough typical values. Then

\[
L=\frac{2}{\sqrt3\,(0.40\ \text{nm})^2}=7.22\ \text{nm}^{-2}.
\]

The crossover is at \(s=7.22/2=3.61\) nm⁻². With 6 OH groups per nm² the surface is in the crowded regime, and

\[
a_{\max}=\frac{7.22+6.0}{3}=4.41\ \text{nm}^{-2}.
\]

Two methyl groups on one aluminium atom can sit somewhat closer than 0.40 nm, so this is the limit of the disc model and not a strict one for the real surface. Within the model, the thickness per cycle and the monolayer fraction are at most

\[
g=\frac{4.41}{35.44}\ \text{nm}=0.124\ \text{nm}=1.24\ \text{Å},\qquad
f=\frac{4.41}{10.79}=0.41 .
\]

At this bound, one monolayer's worth of material takes 2.45 cycles, and 100 cycles give 12.4 nm instead of 30.4 nm. These are averages. The count does not say where the atoms of the next cycle land, so it does not describe the film as a stack of finished layers.

With all else fixed, changing the OH density moves the bound as follows:

- \(s=2\) nm⁻²: \(f=0.19\), limited by sites (0.28 if the precursor can also bind to bare oxide, as discussed below).
- \(s=4\) nm⁻²: \(f=0.35\), limited by crowding.
- \(s=9\) nm⁻²: \(f=0.50\), limited by crowding.

### Why the film is still alumina

A partial layer of metal might seem to leave the wrong composition, but the water pulse settles the balance. Suppose that the metal pulse has used all \(s\) OH groups. It leaves \(3a-s\) methyl groups. Water turns each into an OH group,

\[
\text{Al–CH}_3+\text{H}_2\text{O}\rightarrow\text{Al–OH}+\text{CH}_4,
\]

which adds \(3a-s\) oxygen atoms. For the next cycle to start like this one, the surface must return to \(s\) OH groups. The surplus is \((3a-s)-s=3a-2s\). Surplus groups disappear in pairs, \(2\,\text{OH}\rightarrow\text{O}+\text{H}_2\text{O}\), and each pair takes one oxygen atom away. The net oxygen gain is

\[
(3a-s)-\frac{3a-2s}{2}=\frac{6a-2s-3a+2s}{2}=\frac{3a}{2}.
\]

If the surplus is negative, the last reaction runs backwards and the same expression holds. Three oxygen atoms per two aluminium atoms is Al₂O₃ for any \(a\). Correct composition is therefore no evidence of a complete monolayer per cycle.

### Why a longer pulse does not fill the gaps

First, the timing. The flux \(J\) follows from the velocity distribution of the gas. With number density \(n_g=P/kT\), where \(P\) is the partial pressure of the precursor and \(m\) its molecular mass,

\[
J=n_g\int_0^\infty v\,\sqrt{\frac{m}{2\pi kT}}\;e^{-mv^2/2kT}\,dv
=n_g\sqrt{\frac{m}{2\pi kT}}\;\frac{kT}{m}
=\frac{P}{\sqrt{2\pi mkT}} .
\]

For \(P=0.1\) Torr, \(T=573\) K and a mass of 72.09 u, \(J=1.73\times10^5\) nm⁻² s⁻¹. With a rough initial sticking probability \(\beta=0.01\), and with the bound used as the capacity, the filling rate is

\[
\frac{\beta J}{a_{\rm sat}}=\frac{0.01\times1.73\times10^5}{4.41}\ \text{s}^{-1}\approx 392\ \text{s}^{-1},
\]

a time constant of 2.55 ms. After a pulse of 0.05 s, the unused part of the capacity is \(3\times10^{-9}\) in this law. With this \(\beta\), a doubled pulse has nothing noticeable left to add. The figure depends exponentially on \(\beta\), which is uncertain: with \(\beta=10^{-3}\) the time constant is 25.5 ms, and 14 % of the capacity is still unused after 0.05 s and 2 % after 0.1 s. The plateau then starts later, but its height is the same. A real surface can fill its last places more slowly, because few positions still fit a molecule, so the time constant is only a guide.

Second, the gaps themselves. Some are too small to take another molecule, and if bound molecules do not rearrange, waiting does not merge them. A model that can be solved in full shows this, with scarce sites and crowding acting together.

Take a long chain of sites. A fraction \(p\) of them, chosen at random, is reactive. Molecules try each site at random, on average once per unit of dose \(t\). A molecule sticks if the site is reactive and both neighbouring sites are empty, and it then stays for good.

Only the first attempt at a reactive site matters. If it succeeds, the site is filled. If it fails, a neighbour is filled and will remain so. The fraction of sites that are reactive and have been tried by dose \(t\) is

\[
u=p\left(1-e^{-t}\right),
\]

and \(u\) can serve as the clock: in a step \(du\), a given site is reactive and is tried for the first time with probability \(du\). Attempts at unreactive sites have no effect and are not counted below.

Pick a site and suppose that it has not been tried yet, so that it is certainly empty. (A site that was tried and refused is also empty, but then one of its neighbours is known to be filled.) Let \(q(u)\) be the probability that the right-hand neighbour of the untried site is empty too. That neighbour is filled during \(du\) if its first attempt falls in \(du\) and its own outer neighbour is empty. Since the neighbour was itself untried until then, its outer neighbour is empty with the same probability \(q\). So

\[
\frac{dq}{du}=-q,\qquad q(0)=1,\qquad q=e^{-u}.
\]

The chosen site is filled during \(du\) if its first attempt falls there and both neighbours are empty. As long as the site is untried, the two sides of the chain do not influence each other, so their probabilities multiply:

\[
\frac{d\theta}{du}=q^2=e^{-2u},\qquad
\theta=\frac{1-e^{-2u}}{2}
=\frac12\left[1-e^{-2p(1-e^{-t})}\right].
\]

Here \(\theta\) is the filled fraction of all sites. For very long doses \(u\to p\). If reactive sites are rare, \(\theta\approx p\): nearly every reactive site is used, and site density sets the plateau. If every site is reactive, \(\theta\to(1-e^{-2})/2=0.432\). This lies below 1 because neighbours are blocked, and also below 1/2, the best that blocking allows, because random placement leaves gaps of two sites that no molecule can enter. Simulating the chain gives 0.4321 for this case, and 0.2261 against 0.2256 from the formula for \(p=0.3\).

On these lattices the plateau is flat all the same. For \(p=1\) the formula gives 0.432326 at \(t=10\) and 0.432332 at \(t=20\). The same rule on a square lattice with all sites reactive ends near 0.364 (the single run below gives 0.365, within its scatter), again below the best value of 1/2, the chessboard pattern. These fractions belong to the lattice models and are not predictions for alumina. What they show is that perfect self-limitation and an incomplete layer go together without conflict.

### Comparison with real alumina growth

Growth from trimethylaluminium and water is known to be roughly 0.1 nm per cycle, well under a monolayer. The bound of 0.124 nm is compatible with that, but its inputs are uncertain and its packing is ideal. The OH density matters, as the values listed above for other \(s\) show, and so does the assumption of perfect ligand packing. If methyl groups were discs placed at random and never moved, a simulation with a finite number of tries covers 0.534 of the area, against 0.907 for the densest packing. Then \(L=4.25\) nm⁻² and \(a=(4.25+6)/3=3.42\) nm⁻², which gives \(g=0.096\) nm and \(f=0.32\). Carried on until no disc fits, the covered fraction reaches 0.547 and \(g=0.097\) nm. Discs approach this limit slowly: with only as many tries as the 0.05 s pulse supplies at \(\beta=0.01\), they cover about 0.48 of the area, and about 0.50 after a doubled pulse, so their plateau is less flat than that of the lattices. Real methyl groups arrive attached to aluminium, so this is an estimate of the size of the effect, and its closeness to 0.1 nm does not confirm the model.

The following changes, made one at a time, move the result less than random packing does, or leave it alone:

- Methyl diameters of 0.36 and 0.44 nm give bounds of 0.140 and 0.113 nm per cycle.
- Film densities of 2.7 and 3.3 g/cm³, at the same metal uptake, give 0.138 and 0.113 nm.
- A basal-plane layer of crystalline sapphire, about 0.22 nm thick, with a rough cell edge of 0.476 nm, holds 10.19 Al per nm². Measured against it, \(f=0.43\) instead of 0.41, so this particular layer changes \(f\) little. Other planes change it much more: one layer per plane spacing gives \(f\) from about 0.27 (r plane) to 0.68 (m plane), which shows how far \(f\), unlike \(g\), depends on the convention.
- A surface with a uniform slope of 0.1 has 0.5 % more area.
- If the precursor pressure decays with a pump time of 0.2 s, a purge of 5 s leaves about \(5\times10^{-7}\) later hits per nm², which is negligible beside 4.41.

Precursors can also bind to bare oxide without using an OH group. The condition \(a\le r\) is then lost, but the ligand count remains. A surface with no OH could take up as much as \(L/3=2.41\) Al per nm², where the boxed formula would give zero. At \(s=6\) nm⁻² the bound is unchanged, because crowding is already the tighter limit. Below the crossover at 3.61 nm⁻², however, only \(a\le(L+s)/3\) then holds, and the site-limited branch of the boxed formula is no longer a bound.

In deep trenches the wall area to be supplied is much larger than the opening, so the millisecond filling time for a flat surface does not apply. If the precursor decomposes by itself at high temperature, or metal precursor and water meet in the gas, growth is no longer self-limiting and the bound fails.

### Could a cycle ever give a full monolayer?

Nothing in the argument forbids it. It requires \(a_{\max}\ge N_m\), which, if every molecule binds through an OH group, means both

\[
s\ge N_m\qquad\text{and}\qquad L+s\ge zN_m .
\]

With methyl groups of 0.40 nm, the second condition asks for \(s\ge3\times10.79-7.22\approx25\) OH groups per nm², about four times the value used here. Alternatively, let there be one OH group per metal atom of the layer, \(s=N_m\). Then \(L\ge(z-1)N_m\), and inserting \(L=2/(\sqrt3\,d^2)\) gives

\[
d\le\sqrt{\frac{2}{\sqrt3\,(z-1)N_m}}=0.231\ \text{nm}
\]

for \(z=3\), far smaller than a methyl group. Fewer ligands per metal atom or smaller ligands ease only the second condition, \(L+s\ge zN_m\). A film with a lower metal density eases both. If the precursor can also bind to bare oxide, the first condition drops out and only the second remains.

For your process, repeat the pulse-length test with the water pulse, and check that longer purges change nothing. A plateau in the metal pulse alone can also appear when too little water has restored only part of the OH groups. To find the growth per cycle, measure the thickness after several known numbers of cycles, all large enough that growth has become steady, and take the slope. Any different behaviour of the first cycles on the bare substrate then drops out. The remaining values of the scan and the chain model are in the numerical output below.

## Table of computed values

```
INPUTS (rough typical values)
temperature 573 K, pressure 0.1 Torr
film density 3.0 g/cm^3, methyl diameter 0.4 nm
OH density 6.0 /nm^2, sticking 0.01, pulse 0.05 s
MONOLAYER AND UPTAKE
Al density in film n = 35.44 /nm^3
monolayer: N_m = 10.79 /nm^2, h = 0.3044 nm
densest methyl packing L = 7.22 /nm^2
site/crowding crossover at s = 3.61 /nm^2
largest uptake a_max = 4.41 Al/nm^2
methyl left at a_max = 7.22 /nm^2
growth per cycle g = 0.1243 nm = 1.243 angstrom
monolayer fraction f = 0.408; cycles per h = 2.45
100 cycles: 12.4 nm; monolayer belief 30.4 nm
ligand diameter allowing f=1 at s=N_m: 0.231 nm
SCAN: s (/nm^2), a_max (/nm^2), g (nm), f
1.0  1.00  0.0282  0.093
2.0  2.00  0.0564  0.185
3.0  3.00  0.0847  0.278
4.0  3.74  0.1055  0.347
6.0  4.41  0.1243  0.408
9.0  5.41  0.1525  0.501
FILLING IN TIME
precursor mass 72.09 u, flux J = 1.728e+05 /(nm^2 s)
filling rate 392.3 /s, time constant 2.55 ms
unfilled part of capacity: 3.0e-09 after one pulse length
unfilled part after doubled pulse: 9.2e-18
CHAIN: p, dose t, theta from law, theta simulated
0.1  inf  0.0906  0.0913
0.3  inf  0.2256  0.2261
0.6  inf  0.3494  0.3494
1.0  inf  0.4323  0.4321
1.0  1.0  0.3588  0.3589
0.6  0.5  0.1882  0.1882
chain p=1: theta(t=10) = 0.432326, theta(t=20) = 0.432332
square lattice, p=1, simulated final theta = 0.3651
EFFECTS OUTSIDE THE BOUND AND SENSITIVITY
random discs cover 0.534 of area; densest 0.907
random methyl packing: L = 4.25 /nm^2, a = 3.42 /nm^2
  giving g = 0.096 nm, f = 0.32
methyl diameter 0.36 nm: g = 0.1402 nm, f = 0.461
methyl diameter 0.44 nm: g = 0.1125 nm, f = 0.370
film density 2.7 g/cm^3: g = 0.1381 nm, f = 0.438
film density 3.3 g/cm^3: g = 0.1130 nm, f = 0.383
no OH, adsorption on bare oxide: a up to 2.41 /nm^2
surface slope 0.1: area larger by 0.50 %
purge 5.0 s, pump time 0.2 s: later hits 4.8e-07 /nm^2
sapphire layer (cell edge 0.476 nm): 10.19 Al/nm^2, f = 0.432
```
